\section*{Zur-McGill matching for silicide-silicon cells: choosing tolerance and area limits}

\section{Two crystals, one periodic cell}

A silicide film on a silicon wafer joins two crystals whose surface lattices differ in spacing and often in shape. A periodic electronic-structure calculation needs one cell that repeats both. A program can search for such cells, given a largest misfit and a largest area, and return a ranked list. This guide derives what those two settings control, how Zur-McGill matching produces the list, and how to choose the values.

Silicon, the thick partner, is held rigid here; the film takes all the strain. Only lattice translations are compared. Atomic positions, bonding, surface reconstruction and steps do not enter, so the list contains candidate cells and does not predict which interface will grow.

\section{Face lattices and their superlattices}

The lattice of a face consists of the bulk translations lying in its plane. If its primitive cell has area $A$ and successive lattice planes are $d$ apart, then $Ad=V$, the bulk primitive volume, because two in-plane vectors and one step to the next plane form a bulk basis.

For silicon, with cubic constant $a_{\rm Si}$, the (001) face lattice is a square of side $a_{\rm Si}/\sqrt2$. The (110) lattice is a rectangle, $a_{\rm Si}/\sqrt2$ by $a_{\rm Si}$. The (111) lattice is hexagonal with side $a_{\rm Si}/\sqrt2$. CoSi$_2$ has the same three shapes. In $\beta$-FeSi$_2$ the centring translations leave the (100) plane, so that face has a rectangular cell with sides $b$ and $c$.

Write basis vectors as rows: $f$ for the film face and $s$ for silicon. Supercells are
\begin{equation}
F=N_f f,\qquad S=N_s s,\qquad n_f=|\det N_f|,\quad n_s=|\det N_s|,
\end{equation}
with integer matrices $N_f,N_s$. Many matrices describe the same superlattice, so one representative of each is needed.

Take a superlattice of index $n$ in integer coordinates. Its first coordinates are the multiples of some $i>0$. Its points with first coordinate zero are the multiples of some $(0,m)$. A point with first coordinate $i$ is fixed up to multiples of $(0,m)$, so its second coordinate can be brought into $0\le j<m$ in one way. Hence each superlattice has one basis of the form
\begin{equation}
N=\begin{pmatrix}i&j\\0&m\end{pmatrix},\qquad im=n,\quad 0\le j<m .
\end{equation}
Each divisor $m$ of $n$ allows $m$ values of $j$, so there are $\sigma(n)=\sum_{m|n}m$ superlattices.

\section{What the misfit setting measures}

Let the linear map $D$ carry the film cell onto the silicon cell: $FD=S$. Its singular values $\lambda_1\ge\lambda_2$ are the principal stretches of the film. The strains are $\lambda_i-1$, positive for a stretched film, and the misfit is
\begin{equation}
\mu=\max(\lambda_1-1,\;1-\lambda_2).
\end{equation}

The original Zur-McGill method, and programs that follow it, compare instead the two reduced lengths and the angle between them, each with its own tolerance; the single number $\mu$ is used here in their place, and the two criteria need not accept exactly the same cells. The stretches follow from the Gram matrices $g=FF^T$ and $h=SS^T$. Since $D=F^{-1}S$,
\begin{align}
\lambda_1\lambda_2&=|\det D|=\frac{n_sA_s}{n_fA_f},\\
T\equiv\lambda_1^2+\lambda_2^2&={\rm tr}(DD^T)={\rm tr}(F^{-1}hF^{-T})={\rm tr}(g^{-1}h)\nonumber\\
&=\frac{g_{22}h_{11}+g_{11}h_{22}-2g_{12}h_{12}}{\det g}.
\end{align}
With $P=\lambda_1\lambda_2$, $(\lambda_1\pm\lambda_2)^2=T\pm2P$, so
\begin{equation}
\lambda_{1,2}=\tfrac12\left(\sqrt{T+2P}\pm\sqrt{T-2P}\right).
\end{equation}

If the setting requires $\mu\le e$, both stretches lie between $1-e$ and $1+e$, and therefore
\begin{equation}
(1-e)^2\le \frac{n_sA_s}{n_fA_f}\le(1+e)^2. \label{window}
\end{equation}
This area window discards pairs without loss. Passing it is not sufficient: two cells of equal area can differ greatly in shape.

\section{Why the bases must be reduced}

The value of $D$ depends on which basis vectors are paired. Reduction selects a pairing with the least misfit, as shown below. Given $a,b$:
\begin{enumerate}
\item Exchange them if $|a|>|b|$.
\item Replace $b$ by $b-ka$, where $k$ is the integer nearest to $a\cdot b/a^2$; take $k=0$ when the ratio is $\pm\frac12$.
\item Repeat until neither operation changes the basis, then reverse $b$ if $a\cdot b<0$.
\end{enumerate}
Every exchange after the first makes $a$ strictly shorter, and a lattice has finitely many vectors below a given length, so the procedure stops. With $p=a\cdot b$, the result satisfies
\begin{equation}
0\le2p\le a^2\le b^2. \label{reduced}
\end{equation}

The vectors $a$, $b$, $b-a$ are then the three shortest primitive vectors, counting opposite vectors once. To see this, expand
\begin{equation}
|xa+yb|^2=(a^2-p)x^2+(b^2-p)y^2+p(x+y)^2. \label{form}
\end{equation}
All coefficients are nonnegative. A primitive vector with $x=0$, $y=0$ or $x+y=0$ is one of the three. For any other, all three squares are at least 1, so
\begin{equation}
|xa+yb|^2\ge a^2+b^2-p\ge a^2+b^2-2p=|b-a|^2. \label{others}
\end{equation}
Also $|b-a|^2-b^2=a^2-2p\ge0$, which puts the three in order.

Now fix a reduced film basis and let $a',b'$ be any basis of the silicon superlattice. Substituting $2h_{12}=|a'|^2+|b'|^2-|b'-a'|^2$ gives
\begin{equation}
T\det g=w_1|a'|^2+w_2|b'|^2+w_3|b'-a'|^2,
\end{equation}
where $w_1=g_{22}-g_{12}$, $w_2=g_{11}-g_{12}$ and $w_3=g_{12}$. Condition (\ref{reduced}) for the film implies $w_1\ge w_2\ge w_3\ge0$. Call the three squared lengths $u_1,u_2,u_3$ and regroup:
\begin{equation}
T\det g=(w_1-w_2)u_1+(w_2-w_3)(u_1+u_2)+w_3(u_1+u_2+u_3).
\end{equation}
The $u_i$ belong to three distinct primitive vectors. Each partial sum is therefore least when they are the three shortest in increasing order, which is what the reduced silicon basis supplies.

The product $P$ is the same for every basis. At fixed $P$, a smaller $T$ lowers $\lambda_1$ and raises $\lambda_2=P/\lambda_1$, so $\mu$ falls. Thus \emph{pairing the reduced bases gives the least misfit over all basis choices}. Changing the film basis as well adds nothing: $(VF)^{-1}US=F^{-1}(V^{-1}U)S$ is another change of the silicon basis alone.

The minimum includes maps with $\det D<0$. If the film lattice has a mirror line $M$, such a map can be replaced by $MD$ acting on the mirrored supercell $FM$, since $(FM)(MD)=FD=S$. The stretches are unchanged, and $FM$ is another superlattice in the enumeration. All film faces used below have such a line. For an oblique film face without one, a mirror line $M'$ of the silicon lattice serves equally well, since $F(DM')=SM'$. Only when neither lattice has a mirror line must mirror pairings be excluded explicitly.

\section{Orientations and repeated cells}

The reduced pair decides whether two superlattices can match, if one of them may be replaced by its mirror image as described above. Other pairings of the same superlattices may also lie within tolerance and give different rotations. It suffices to try silicon basis changes with entries $-1,0,1$, under a condition that can be checked.

Suppose the reduced pair and another pair $a',b'$ both have misfit at most $e$. Comparing each silicon vector with the same film vector gives $|a'|\le\kappa|a|$ and $|b'|\le\kappa|b|$, with $\kappa=(1+e)/(1-e)$. If both lie among $\pm a,\pm b,\pm(b-a)$, the entries are $-1,0,1$. Otherwise (\ref{others}) requires $b^2+a^2/2\le\kappa^2b^2$. For $e=0.03$ this means $|a|\le0.51|b|$. Then $|a'|<|b|$, which forces $a'=\pm a$ and $b'=\pm b+ka$.

A change with $|k|\ge2$ shifts $b'$ along $a$ by at least $|a|$ relative to the film cell. This is because both reduced offsets lie between 0 and $|a|/2$, the film's being taken after its first vector is stretched to length $|a|$. With the first axis along $a$, $D_{12}=0$ and $|D_{21}|\ge|a|/c$, where $c=n_fA_f/|a_f|$ is the film cell height and $a_f$ its shorter vector. For $\det D>0$,
\begin{equation}
(\lambda_1-\lambda_2)^2=(D_{11}-D_{22})^2+D_{21}^2,\qquad
\mu\ge\frac{\lambda_1-\lambda_2}{2}\ge\frac{|a||a_f|}{2n_fA_f}.
\end{equation}
In the example below, $|a|\ge0.384$ nm, $|a_f|\ge0.3797$ nm and $n_fA_f\le1.6/0.97^2=1.70$ nm$^2$. The omitted pairings therefore have $\mu\ge4.3\%$, outside the 3\% tolerance. Very long, thin cells or a loose tolerance can require larger entries.

For $\det D>0$ the rotation follows from $D=QR$, with $Q$ symmetric and positive and $R$ a rotation by $\theta$. For row vectors, $R_{11}=R_{22}=\cos\theta$ and $R_{12}=-R_{21}=\sin\theta$. Multiplying out gives
\begin{equation}
D_{12}-D_{21}=({\rm tr}\,Q)\sin\theta,\qquad D_{11}+D_{22}=({\rm tr}\,Q)\cos\theta,
\end{equation}
which fixes $\theta$ and its quadrant.

A matched cell may still be several copies of a smaller one. Form the $2\times4$ matrix $W=[N_f|N_s]$. A film point with integer coordinates $x=tN_f$ is carried to silicon coordinates $tN_s$. It coincides with a silicon point when $tW$ is integer. Integer row and column operations bring $W$ to diagonal entries $d_1,d_2$, followed by zeros. The allowed $t$ then form a lattice $d_1d_2$ times denser than the integers. These operations preserve the greatest common divisor $q$ of the $2\times2$ minors, so $q=d_1d_2$. The true indices are $n_f/q$ and $n_s/q$. Pairings with $q>1$ are dropped, since the smaller cell has the same $D$ and is already listed.

For two square faces, pairing the rows $(2,1),(-1,2)$ with themselves gives $q=5$, a repeated primitive cell. Pairing them with $(2,-1),(1,2)$ gives minors that include 5 and 4, so $q=1$: a genuine fivefold cell in a rotated orientation. The divisor must therefore be found for each pairing.

\section{The two settings need each other}

A tolerance without an area limit excludes no pair of faces. Enlarge the film cell to $Nf$ and move each of its two vectors to the nearest silicon lattice point, a displacement of at most some fixed $\rho$. Then $NfD=Nf+\Delta$, so
\begin{equation}
D-1=\frac{f^{-1}\Delta}{N},\qquad \mu\le\frac{\sqrt2\,\rho\,\|f^{-1}\|}{N}.
\end{equation}
The film-cell area grows as $N^2$. Any two faces, at any rotation, can thus meet any positive tolerance in a sufficiently large cell. A match is informative when its area is small for its misfit.

The ranking used here keeps cells with $\mu\le e$, orders them by silicon area $n_sA_s$, and settles equal areas by misfit. It is useful to inspect the nondominated cells too: those for which no other cell is at least as good in both area and misfit and better in one. They show what a larger calculation would buy.

\section{Silicides on three silicon faces}

The example assumes the following lattice constants in nm, given to 0.001 nm as illustrative inputs and not as reference data: 0.543 for Si, 0.537 for CoSi$_2$, $a=0.443$ for CrSi$_2$, and $b=0.779$, $c=0.783$ for $\beta$-FeSi$_2$. The settings are $e=3\%$ and a largest area of 1.6 nm$^2$. Over 15 face pairs, 10371 superlattice pairs fall in the area window and 886 pass the reduced-basis screen.

For CrSi$_2$(0001) on Si(111), the first match has $n_f=3$, $n_s=4$ and
\begin{equation}
N_f=\begin{pmatrix}1&1\\-1&2\end{pmatrix},\qquad
N_s=\begin{pmatrix}0&2\\-2&2\end{pmatrix}.
\end{equation}
In a $60^\circ$ basis, $g_{11}=g_{22}=3a^2=0.58875$ nm$^2$ and $g_{12}=0.29437$ nm$^2$. For silicon, $h_{11}=h_{22}=0.58970$ nm$^2$ and $h_{12}=0.29485$ nm$^2$. Both cells are hexagonal, so the stretches are equal:
\begin{equation}
\lambda_1=\lambda_2=\sqrt{0.58970/0.58875}=1.0008 .
\end{equation}
The strain is $+0.08\%$ and the rotation is $30^\circ$. Since 3 and 4 are minors of $W$, $q=1$. Pairing the unreduced bases $(1,1),(0,3)$ and $(2,0),(0,2)$ of these same superlattices gives an apparent misfit of 73.3\%. A program that skipped reduction could reject this match.

Now rank the smallest cell of each face pair. The three CoSi$_2$ faces on the corresponding silicon faces come first, with primitive cells of 0.128, 0.147 and 0.208 nm$^2$. Their strain is $0.543/0.537-1=+1.12\%$ in both directions. CrSi$_2$ on Si(111) is fourth at 0.511 nm$^2$, despite its much smaller strain, because area is compared first. A user who values low strain more should read both columns.

$\beta$-FeSi$_2$(100) on Si(001) is fifth, at 0.590 nm$^2$, with strains $-1.42\%$ and $-1.93\%$. Area alone sets a floor: $\sqrt{0.5897/0.6100}=0.983$, so no pairing of these indices could have a misfit below about 1.7\%. The remaining difference is one of shape. The nondominated list for this pair has one entry, as does that for CrSi$_2$ on Si(001). For these two pairs, no larger cell up to 1.6 nm$^2$ reduces the misfit. Two of the 15 pairs, $\beta$-FeSi$_2$(100) on Si(110) and on Si(111), have no cell within the settings.

\section{How far the numbers can be trusted}

A stretch scales as a silicon length divided by a film length, so relative errors in the two lattice constants add in the worst case. For CrSi$_2$, rounding alone allows
\begin{equation}
\frac{0.0005}{0.443}+\frac{0.0005}{0.543}=0.20\% .
\end{equation}
This exceeds the strain of 0.08\%, whose sign is therefore undetermined. The match is close, but the value says only that the strain lies within about 0.3\% of zero. For CoSi$_2$ the same rounding allows 0.19\%, so its strain could lie anywhere from about 0.9\% to 1.3\%. The decimals of the strains quoted here follow from the chosen inputs and are not predictions.

Temperature matters as well. With rough expansion coefficients of $10\times10^{-6}$ K$^{-1}$ for every silicide and $3.5\times10^{-6}$ K$^{-1}$ for silicon, heating from 300 to 900 K multiplies each stretch by $1.0021/1.0060$, a shift of $-0.39\%$. The CoSi$_2$ strain falls to about $+0.73\%$, and that of CrSi$_2$ becomes about $-0.31\%$.

At 900 K, with the tolerance held at 3\%, the smallest cell changes for two of the 15 pairs. For CoSi$_2$(111) on Si(001), the cell with indices $(n_f,n_s)=(6,5)$ has a strain of $-2.70\%$ at room temperature. The shift takes it to $-3.08\%$, and $(8,7)$ replaces it. The margin of 0.08\% is smaller than the 0.19\% allowed by rounding: with 0.5431 nm for Si and 0.5365 nm for CoSi$_2$ the heated strain is $-2.97\%$, and the cell stays. For CoSi$_2$(111) on Si(110), $(10,6)$ gives way to the smaller $(8,5)$. That cell cannot have been dropped earlier as a repeat, because 8 and 5 have no common divisor above 1. It was outside the tolerance at room temperature and came inside on heating. A sharp threshold thus turns a small change of input into a different cell.

\section{From misfit to energy}

Take a cubic film with a (001) or (111) face, equal in-plane strains $\epsilon$ and a free surface. The in-plane stress is then the same in every direction. Write it as $M\epsilon$; the elastic energy per area is $M\epsilon^2t$, where $t$ is the thickness. On (110) the stress depends on direction, and the formulas below do not apply. On a cubic (001) face, zero normal stress gives $\epsilon_\perp=-2C_{12}\epsilon/C_{11}$, hence
\begin{equation}
M_{001}=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}} .
\end{equation}
On (111), let $K=C_{11}+2C_{12}$. In cubic axes the diagonal stresses are $K(2\epsilon+\epsilon_\perp)/3$ and the off-diagonal ones $2C_{44}(\epsilon_\perp-\epsilon)/3$. The normal stress is the diagonal value plus twice the off-diagonal one. Setting it to zero gives
\begin{equation}
2\epsilon+\epsilon_\perp=\frac{12C_{44}\epsilon}{K+4C_{44}},\qquad
\epsilon_\perp-\epsilon=-\frac{3K\epsilon}{K+4C_{44}} .
\end{equation}
The in-plane stress is the diagonal value minus the off-diagonal one, so
\begin{equation}
M_{111}=\frac{4C_{44}K+2C_{44}K}{K+4C_{44}}=\frac{6C_{44}K}{K+4C_{44}} .
\end{equation}

Rough CoSi$_2$ constants $C_{11},C_{12},C_{44}=230,140,80$ GPa give 200 GPa for (001) and 295 GPa for (111). A 10 nm film strained by 1.12\% would store 0.25 and 0.37 J/m$^2$ respectively if it stayed fully coherent. A real film of this thickness may already have lost part of that energy by forming misfit dislocations. The same misfit costs about half as much again on (111), which a ranking by strain does not show.

\section{Choosing the values}

\textbf{Lattice constants.} Use values relaxed at the level of theory of the interface calculation. Otherwise the difference between the two sets adds an unintended strain.

\textbf{Tolerance.} If elastic energy is not removed by a bulk reference strained in the same way, an allowed error $\delta\gamma$ in interface energy suggests, for the CoSi$_2$ (001) and (111) films above,
\begin{equation}
e\lesssim\sqrt{\delta\gamma/(Mt)} .
\end{equation}
For $\delta\gamma=0.05$ J/m$^2$, $t=1$ nm and $M=295$ GPa, this is 1.3\%. With a matched reference a looser value may serve, but the strained film's bands and bonding still differ from those of the relaxed one. Repeat the search with $e$ moved up and down by the input uncertainty and thermal shift, and keep any cell that enters or leaves.

\textbf{Area.} Set the limit by the affordable atom count at the chosen slab thickness. If no cell appears, or the strain is too large, search again with a larger limit and see whether a new nondominated cell is worth its cost.

\textbf{Comparison with real films.} CoSi$_2$ on Si(111) and Si(001), CrSi$_2$ on Si(111) and $\beta$-FeSi$_2$ on Si(001) are known epitaxial systems. Real films can break the assumption of full coherence by forming misfit dislocations. If CoSi$_2$ relaxes completely, its strain drops from 1.12\% to zero at room temperature. Registry along a $\langle110\rangle$ row then recurs when the film has gained one period on silicon, $L/a_f-L/a_s=1$ with row spacings $a_f$ and $a_s$. This gives $L=a_fa_s/(a_s-a_f)=34$ nm for the chosen inputs, or roughly 30 to 40 nm when their rounding is allowed for. Either way it is far beyond the cells considered here. The coherent cell then describes the atomic registry in the well-matched regions between dislocations, not the whole interface. It does not reproduce their strain: under a thick relaxed film the misfit near the interface is shared between film and silicon, roughly equally for crystals of similar stiffness, whereas the cell assigns all of it to the film. Nor can matching distinguish two films related by a $180^\circ$ turn about the normal: every plane lattice is unchanged by that turn, though the atomic arrangement need not be. Such variants must be built and compared separately.

The numerical output lists the smallest cell of each face pair that has one, and the inputs behind the search.

\section*{Table of computed values}
\begin{verbatim}
rough constants (nm): Si 0.543, CoSi2 0.537, CrSi2 a 0.443 c 0.636
rough FeSi2 constants a, b, c (nm): 0.986, 0.779, 0.783
misfit tolerance 3.0 %, largest cell 1.6 nm2
Si(001): |a| 0.3840 nm, |b| 0.3840 nm, angle 90.00 deg, area 0.1474 nm2
Si(110): |a| 0.3840 nm, |b| 0.5430 nm, angle 90.00 deg, area 0.2085 nm2
Si(111): |a| 0.3840 nm, |b| 0.3840 nm, angle 60.00 deg, area 0.1277 nm2
CoSi2(001): |a| 0.3797 nm, |b| 0.3797 nm, angle 90.00 deg, area 0.1442 nm2
CoSi2(110): |a| 0.3797 nm, |b| 0.5370 nm, angle 90.00 deg, area 0.2039 nm2
CoSi2(111): |a| 0.3797 nm, |b| 0.3797 nm, angle 60.00 deg, area 0.1249 nm2
CrSi2(0001): |a| 0.4430 nm, |b| 0.4430 nm, angle 60.00 deg, area 0.1700 nm2
FeSi2(100): |a| 0.7790 nm, |b| 0.7830 nm, angle 90.00 deg, area 0.6100 nm2
superlattice pairs in area window 10371, passing reduced-basis screen 886
ranking: smallest common cell of each face pair
 1 CoSi2(111) on Si(111): 0.1277 nm2, n_f 1, n_s 1, strains +1.12 +1.12 %, turn 0.00 deg
 2 CoSi2(001) on Si(001): 0.1474 nm2, n_f 1, n_s 1, strains +1.12 +1.12 %, turn 0.00 deg
 3 CoSi2(110) on Si(110): 0.2085 nm2, n_f 1, n_s 1, strains +1.12 +1.12 %, turn 0.00 deg
 4 CrSi2(0001) on Si(111): 0.5107 nm2, n_f 3, n_s 4, strains +0.08 +0.08 %, turn 30.00 deg
 5 FeSi2(100) on Si(001): 0.5897 nm2, n_f 1, n_s 4, strains -1.42 -1.93 %, turn 0.00 deg
 6 CoSi2(111) on Si(001): 0.7371 nm2, n_f 6, n_s 5, strains +1.12 -2.70 %, turn 0.00 deg
 7 CrSi2(0001) on Si(110): 0.8340 nm2, n_f 5, n_s 4, strains +0.08 -1.94 %, turn 30.00 deg
 8 CoSi2(001) on Si(111): 1.0214 nm2, n_f 7, n_s 8, strains +1.12 +0.08 %, turn 0.00 deg
 9 CoSi2(110) on Si(111): 1.0214 nm2, n_f 5, n_s 8, strains +1.12 -0.93 %, turn 0.00 deg
10 CoSi2(110) on Si(001): 1.0320 nm2, n_f 5, n_s 7, strains +1.12 +0.10 %, turn 0.00 deg
11 CoSi2(001) on Si(110): 1.0424 nm2, n_f 7, n_s 5, strains +2.14 +1.12 %, turn 0.00 deg
12 CrSi2(0001) on Si(001): 1.1794 nm2, n_f 7, n_s 8, strains +0.08 -0.95 %, turn 0.00 deg
13 CoSi2(111) on Si(110): 1.2509 nm2, n_f 10, n_s 6, strains +1.12 -0.93 %, turn 0.00 deg
face pairs without a cell: 2
CrSi2/Si(111) reduced coefficients, film [[1, 1], [-1, 2]] silicon [[0, 2], [-2, 2]]
film Gram entries 11,12,22 (nm2): 0.58875 0.29437 0.58875
silicon Gram entries 11,12,22 (nm2): 0.58970 0.29485 0.58970
CrSi2/Si(111) misfit: reduced 0.081 %, unreduced Hermite bases 73.3 %
nondominated cells, CrSi2(0001) on Si(001): 1
   1.1794 nm2, n_f 7, n_s 8, strains +0.08 -0.95 %, turn 0.00 deg
nondominated cells, FeSi2(100) on Si(001): 1
   0.5897 nm2, n_f 1, n_s 4, strains -1.42 -1.93 %, turn 0.00 deg
input rounding: strain uncertain by up to 0.20 % (CrSi2)
rough expansion (1e-6/K): film 10.0, Si 3.5; growth 900 K, room 300 K
thermal strain shift at growth: -0.39 %
face pairs whose smallest cell changes at growth: 2 of 15
   CoSi2(111) on Si(001): (n_f, n_s) (6, 5) -> (8, 7)
   CoSi2(111) on Si(110): (n_f, n_s) (10, 6) -> (8, 5)
rough CoSi2 C11, C12, C44 (GPa): 230, 140, 80
CoSi2 biaxial modulus: (001) 200 GPa, (111) 295 GPa
strain energy of 10 nm CoSi2: (001) 0.249, (111) 0.368 J/m2
same for (111): 2.30 eV/nm2
CoSi2 relaxed-film registry period along <110>: 34.4 nm
\end{verbatim}
